# Half the degenerate quantum capacitance in a two-valley monolayer

## Problem

The conduction band of a semiconducting monolayer has two equivalent valleys. Each is parabolic and isotropic, with mass $m=0.5\,m_0$, where $m_0$ is the free-electron mass, and each holds both spin states at the same energy. The quantum capacitance per unit area is

$$C_Q=e^2\left(\frac{\partial n}{\partial\mu}\right)_T ,$$

where $n$ is the electron density per area and $\mu$ is the chemical potential measured from the band edge. When $\mu$ lies many $kT$ above the edge, $C_Q$ settles at its degenerate value $C_{\rm deg}$. At what density is $C_Q=C_{\rm deg}/2$ at 300 K?

The electrons are treated as independent, only the lowest subband is occupied, and holes are ignored. The effects of interactions, holes and some details of the band structure are estimated after the solution; higher subbands are left out throughout.

The definition has a positive sign for the following reason. The channel charge is $-en$. Raising the channel's electrostatic potential by $d\phi$ at a fixed Fermi level lowers the band edge by $e\,d\phi$, so $\mu$ rises by $e\,d\phi$ and the magnitude of the electron charge rises by $e\,dn=e^2(\partial n/\partial\mu)\,d\phi$.

## A tempting solution

In a dilute electron gas the occupation of a state at energy $E$ is the Boltzmann factor $e^{(\mu-E)/kT}$. The density is then proportional to $e^{\mu/kT}$, so that

$$\frac{\partial n}{\partial\mu}=\frac{n}{kT},\qquad C_Q=\frac{e^2n}{kT}.$$

In the degenerate limit, every added electron goes in at the Fermi level, so $C_{\rm deg}=e^2g$, where $g$ is the density of states per area and energy. Half of this value is reached when

$$\frac{e^2n}{kT}=\frac{e^2g}{2}\quad\Longrightarrow\quad n=\frac{g\,kT}{2}.$$

For this monolayer $g\,kT=1.080\times10^{13}\ \mathrm{cm^{-2}}$, a value derived below, and the proposed answer is $5.40\times10^{12}\ \mathrm{cm^{-2}}$.

## Where it fails

Both limiting formulas are right in their own regimes. The fault is the use of the dilute formula at a point where the gas is no longer dilute.

The proposed density can be tested against its own assumption. With Boltzmann occupation and a constant density of states, $n=g\,kT\,e^{\mu/kT}$. Setting this equal to $g\,kT/2$ gives $e^{\mu/kT}=1/2$. The Boltzmann occupation of the band-edge state, $E=0$, would therefore be $1/2$. The Boltzmann form requires occupations much smaller than one. At the same chemical potential the Fermi function gives

$$f(0)=\frac{1}{1+e^{-\mu/kT}}=\frac{1}{1+2}=\frac13 .$$

The approximation overstates the edge occupation by half of its true value. The Fermi function has to be kept throughout.

## The solution

**Density of states.** In a large area $A$ with periodic boundary conditions, each allowed wave vector occupies an area $(2\pi)^2/A$ of $k$-space. The number of wave vectors with magnitude below $k$ is therefore

$$\frac{\pi k^2}{(2\pi)^2/A}=\frac{A k^2}{4\pi}.$$

Here $k$ is measured from the centre of a valley. Two valleys and two spins give four states for each wave vector, so the number of states per area is $k^2/\pi$. Since $E=\hbar^2k^2/2m$, we have $k^2=2mE/\hbar^2$, and the number of states per area below energy $E$ is

$$N(E)=\frac{2mE}{\pi\hbar^2}.$$

Its derivative is the density of states,

$$g=\frac{dN}{dE}=\frac{2m}{\pi\hbar^2},$$

which does not depend on energy. The spin and valley factors are already contained in $g$ and must not be applied again.

**Density.** Each state is occupied with the Fermi probability, so

$$n=g\int_0^\infty\frac{dE}{1+e^{(E-\mu)/kT}} .$$

Put $x=E/kT$ and $\eta=\mu/kT$. Multiplying the numerator and denominator by $e^{\eta-x}$ gives

$$\frac{1}{1+e^{x-\eta}}=\frac{e^{\eta-x}}{1+e^{\eta-x}}=-\frac{d}{dx}\ln\left(1+e^{\eta-x}\right).$$

The logarithm vanishes at $x\to\infty$ and equals $\ln(1+e^\eta)$ at $x=0$. Hence

$$n=g\,kT\ln\left(1+e^{\mu/kT}\right).$$

**Capacitance.** Differentiating at fixed temperature, the factor $kT$ in front cancels the $1/kT$ from the exponent:

$$C_Q=e^2g\,\frac{e^{\mu/kT}}{1+e^{\mu/kT}}=\frac{e^2g}{1+e^{-\mu/kT}} .$$

For $\mu\gg kT$ the exponential in the last denominator vanishes, which gives $C_{\rm deg}=e^2g$. The ratio

$$\frac{C_Q}{C_{\rm deg}}=\frac{1}{1+e^{-\mu/kT}}=f(0)$$

is the occupation of the band-edge state. This follows from the constant density of states. Because $\partial f/\partial\mu=-\partial f/\partial E$, the slope is

$$\frac{\partial n}{\partial\mu}=-g\int_0^\infty\frac{\partial f}{\partial E}\,dE=g\,[f(0)-f(\infty)]=g\,f(0).$$

**Half value.** Setting the ratio to $1/2$ requires $e^{-\mu/kT}=1$, so $\mu=0$. The ratio rises steadily with $\mu$, so there is no other solution. Inserting $\mu=0$ in the density gives

$$n_{1/2}=g\,kT\ln2=\frac{2m\,kT}{\pi\hbar^2}\ln2 .$$

The density is not zero when the chemical potential lies at the band edge. The zero-temperature relation $n=g\mu$ would suggest that it is, but at finite temperature the thermal tail of the Fermi function occupies states above $\mu$.

## Numbers

For $m=0.5\,m_0$ the density of states is $g=4.177\times10^{14}\ \mathrm{cm^{-2}\,eV^{-1}}$, and at 300 K $kT=0.02585$ eV. Therefore

$$g\,kT=1.080\times10^{13}\ \mathrm{cm^{-2}},$$

$$n_{1/2}=1.080\times10^{13}\times0.6931=7.49\times10^{12}\ \mathrm{cm^{-2}},$$

or $7.49\times10^{16}\ \mathrm{m^{-2}}$. The degenerate capacitance is $C_{\rm deg}=66.9\ \mathrm{\mu F/cm^2}$, and half of it is $33.5\ \mathrm{\mu F/cm^2}$.

The result can be checked without the density of states or the logarithm. Fermi occupations were summed over the discrete wave vectors of a periodic square of side 60 nm, and the sum was differentiated numerically with respect to $\mu$. The degenerate value was read from the same sum at $\mu=15\,kT$. A root search for half that value gave $n=7.485\times10^{12}\ \mathrm{cm^{-2}}$, with $\mu$ within 0.001 meV of the band edge.

## Capacitance as a function of density

Eliminating $\mu$ shows how the two limits join. Let $\nu=n/(g\,kT)$. The density formula gives $1+e^{\mu/kT}=e^\nu$, so $e^{\mu/kT}=e^\nu-1$. Therefore

$$\frac{C_Q}{C_{\rm deg}}=\frac{e^\nu-1}{e^\nu}=1-e^{-n/(g\,kT)} .$$

At small $\nu$ the expansion $1-e^{-\nu}=\nu-\nu^2/2+\dots$ begins with the Boltzmann result, $C_Q\approx e^2g\nu=e^2n/kT$. The next term shows that this result is too large by a relative amount of about $\nu/2$. It is good to about 5% when $\nu=0.1$, which here means $n\approx1.1\times10^{12}\ \mathrm{cm^{-2}}$.

At the density proposed by the tempting solution, $\nu=1/2$, and the actual ratio is $1-e^{-1/2}=0.393$. The capacitance there is $26.3\ \mathrm{\mu F/cm^2}$, below the required $33.5\ \mathrm{\mu F/cm^2}$. The proposed density is 28% below the correct one.

At large $\nu$ the remaining deficit is $e^{-\nu}$. Reaching 90% of the degenerate value requires $e^{-\nu}=0.1$, so $n=g\,kT\ln10=2.49\times10^{13}\ \mathrm{cm^{-2}}$. This is 3.3 times the half-value density.

Temperature enters through $g\,kT$. At 358 K the half-value density rises to $8.93\times10^{12}\ \mathrm{cm^{-2}}$, in proportion to $T$. If the density is instead held at its 300 K half value, then $\nu=0.6931\times300/358=0.581$ and the ratio falls to 0.44. As $T\to0$ the half-value density tends to zero, and in this model any fixed nonzero density then gives the full degenerate capacitance.

## The same channel under a gate

The chosen mass is a rough typical value for monolayer MoS$_2$. Consider such a layer on silicon dioxide, under a hafnium-oxide gate insulator with an equivalent oxide thickness of 1.0 nm. With rough relative permittivities of 20 for HfO$_2$ and 3.9 for SiO$_2$, the physical thickness of the gate insulator is $1.0\times20/3.9=5.13$ nm.

Assume that all the field lines from the channel charge end on the gate. A change $dn$ then changes the voltage across the insulator by $e\,dn/C_{\rm ox}$. The Fermi level must also move by $d\mu$ relative to the band edge, which takes a further voltage $d\mu/e$. Thus

$$dV_G=\frac{e\,dn}{C_{\rm ox}}+\frac{d\mu}{e}.$$

Dividing by the added charge $e\,dn$ gives

$$\frac{1}{C_G}=\frac{1}{C_{\rm ox}}+\frac{1}{e^2}\frac{d\mu}{dn}=\frac{1}{C_{\rm ox}}+\frac{1}{C_Q}.$$

With $C_{\rm ox}=3.453\ \mathrm{\mu F/cm^2}$ and $C_Q=33.46\ \mathrm{\mu F/cm^2}$, the series value is $3.13\ \mathrm{\mu F/cm^2}$, about 9% below $C_{\rm ox}$. If $C_Q$ had its full degenerate value, the series value would be $3.28\ \mathrm{\mu F/cm^2}$. Halving the quantum capacitance therefore lowers the gate capacitance by only about 5% for this insulator. The smaller capacitance dominates a series combination, and here that is the oxide.

The sheet charge at $n_{1/2}$ is $1.20\ \mathrm{\mu C/cm^2}$. It produces a field of 0.68 MV/cm in the HfO$_2$ and a voltage drop of 0.35 V. The field is below a rough breakdown scale of a few MV/cm. For a rough barrier of 1.5 eV and tunnelling mass of $0.2\,m_0$, the WKB transmission factor through the insulator is about $2\times10^{-12}$. This factor describes direct tunnelling and says nothing about leakage through defects.

## Corrections from the band structure

In the estimates below, the target capacitance is kept at $e^2g/2$, with $g$ taken from the original two parabolic valleys. The target must be specified because extra valleys or nonparabolicity change the capacitance at high density.

A spin splitting of 3 meV, with half of the states raised by that amount, increases the half-value density by 0.06%. The splitting is small compared with $kT$. The 3 meV is a rough value, and the shift grows as its square, reaching 1.5% at 15 meV.

Six side valleys, each with one spin state and mass $0.6\,m_0$, are placed 0.15 eV above the edge. Their density of states relative to $g$ is $6\times0.6/(4\times0.5)=1.8$. Near $\mu=0$ they are dilute and add $\epsilon e^\eta$ to $n/(g\,kT)$, where

$$\epsilon=1.8\,e^{-0.15/0.02585}=0.0054 .$$

They add the same amount to the normalized slope. To first order the main valleys have slope $1/2+\eta/4$, so the target is met when $\eta/4+\epsilon=0$, or $\eta=-4\epsilon$. The density is then

$$\frac{n}{g\,kT}=\ln2+\frac{\eta}{2}+\epsilon=\ln2-\epsilon .$$

The side valleys add electrons, but the lower chemical potential removes twice as many. The relative shift is $-\epsilon/\ln2=-0.8\%$, in agreement with the full numerical value of $-0.76\%$. The offset is a rough value and enters exponentially: the shift is about $-0.1\%$ for 0.20 eV, $-4\%$ for 0.10 eV and $-12\%$ for 0.06 eV.

For nonparabolicity, take the dispersion $E(1+E/E_g)=\hbar^2k^2/2m$ with a rough gap $E_g=1.8$ eV. The number of states is proportional to $k^2$, so the density of states becomes $g(1+2E/E_g)$. The numerical solution gives a shift of $-2.1\%$. Its sign has the same origin: the added states bring the capacitance to its target at a lower chemical potential, and the resulting loss of electrons exceeds the number that the added states hold.

Holes are negligible at this gap. If the valence band has the same density of states, their density at $\mu=0$ is $g\,kT\,e^{-E_g/kT}$, or about $6\times10^{-18}\ \mathrm{cm^{-2}}$.

## The limit of the independent-electron model

The largest omission sized here is the interaction between electrons. Its average electrostatic part is already counted in $C_{\rm ox}$. Exchange remains: electrons with the same spin and valley avoid one another, which lowers their repulsive energy.

To first order in the interaction, the free energy at fixed density changes by the interaction's thermal average in the independent gas. For one spin-valley component, define

$$\rho(r)=\int\frac{d^2k}{(2\pi)^2}\,e^{i\mathbf{k}\cdot\mathbf{r}}f(E_k),\qquad \rho(0)=\frac n4 .$$

The Coulomb energy of two electrons is $K/r$, with $K=e^2/(4\pi\varepsilon_0\kappa)$. For a thin layer between two thick dielectrics, $\kappa$ is the mean of their permittivities, here 11.95. The HfO$_2$ in this stack is only about 5 nm thick with metal behind it, so this form overstates the interaction at long range. Exchange contributes $-\tfrac12(K/r)\rho(r)^2$ per component, integrated over the plane. Four components and $d^2r=2\pi r\,dr$ give

$$F_x=-4\pi K\int_0^\infty\rho(r)^2\,dr$$

per unit area. Since $\mu=\partial F/\partial n$, exchange adds $\partial^2F_x/\partial n^2$ to $d\mu/dn$.

At $n_{1/2}$ the independent-electron value is $d\mu/dn=2/g=0.479\ \mathrm{eV\,nm^2}$. The exchange term is $-0.299\ \mathrm{eV\,nm^2}$, or $-62\%$ of it. With this term included, the series gate capacitance would be $3.32$ instead of $3.13\ \mathrm{\mu F/cm^2}$, a rise of 6%.

The effect on the half-value density is larger. As a crude estimate, hold the exchange term at $-0.299\ \mathrm{eV\,nm^2}$ while the density changes. To keep the total at $0.479$, the independent part must be $0.778\ \mathrm{eV\,nm^2}$. That part equals $(1/g)/(1-e^{-\nu})$, with $1/g=0.239\ \mathrm{eV\,nm^2}$. Hence $1-e^{-\nu}=0.308$, $\nu=0.37$, and $n\approx4\times10^{12}\ \mathrm{cm^{-2}}$, about half the independent-electron answer. The exchange term in fact grows as the density falls, to about $-0.34\ \mathrm{eV\,nm^2}$ at $\nu=0.37$; letting it vary gives $\nu=0.34$ and $n\approx3.7\times10^{12}\ \mathrm{cm^{-2}}$.

This estimate is not a corrected result. A first-order term amounting to 62% of the quantity it modifies is too large for the expansion to be trusted. Correlation, screening by the electrons and the gate, and the polarizability of the monolayer itself have also been left out. The last two weaken the exchange term: the gate alone reduces it to about $-0.26\ \mathrm{eV\,nm^2}$, and adding a monolayer polarizability with a rough screening length of 4 nm reduces it to about $-0.22\ \mathrm{eV\,nm^2}$, still 45% of the independent value. Defect states and disorder, which were not sized here, can further change a measured capacitance.

The answer to the problem as posed is therefore $n_{1/2}=7.5\times10^{12}\ \mathrm{cm^{-2}}$ for independent electrons. In a real MoS$_2$ device, interactions could shift the density at which the measured electronic capacitance reaches $33.5\ \mathrm{\mu F/cm^2}$ by an amount comparable with the answer itself. The values used here are collected in the numerical output.

## Calculated quantities

```
Valley mass: 0.5 electron masses
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Density of states g: 4.1773e+14 cm^-2 eV^-1
g kT: 1.0799e+13 cm^-2
ln 2: 0.69315
Degenerate capacitance: 66.93 uF/cm2
Half-value capacitance, state sum: 33.46 uF/cm2
Half-value density, formula: 7.4854e+12 cm^-2
Half-value density, formula: 7.4854e+16 m^-2
Half-value density, state sum: 7.4854e+12 cm^-2
Chemical potential, state sum: -0.0003 meV
Side of periodic square: 60 nm
Density at 358 K: 8.9326e+12 cm^-2
Density for 90 % of C_deg: 2.4866e+13 cm^-2
Equivalent oxide thickness: 1.0 nm
Relative permittivity, HfO2: 20.0
Relative permittivity, SiO2: 3.9
Physical HfO2 thickness: 5.13 nm
Oxide capacitance: 3.453 uF/cm2
Oxide and C_Q in series: 3.130 uF/cm2
Sheet charge: 1.199 uC/cm2
Oxide field: 0.677 MV/cm
Oxide voltage drop: 0.347 V
Tunnel barrier: 1.5 eV
Tunnel mass: 0.2 electron masses
WKB tunnelling factor: 1.8e-12
Spin splitting: 3 meV
Side-valley offset: 0.15 eV
Side-valley mass: 0.6 electron masses
Band gap: 1.8 eV
Density shift from spin splitting: +0.06 %
Density shift from side valleys: -0.76 %
Density shift from nonparabolicity: -2.14 %
Hole density at half value: 6.2e-18 cm^-2
Mean permittivity for exchange: 11.95
Thermal length lam: 2.428 nm
dmu/dn, independent electrons: 0.4788 eV nm2
dmu/dn, first-order exchange: -0.2986 eV nm2
Exchange / independent: -0.624
Series value with exchange: 3.324 uF/cm2
```
